# Quadrant-resolved buried volumes on a grid and their behaviour under ligand rotation: test program

```python
"""Quadrant-resolved buried volume of an unsymmetrical ligand.

Result under test: turning a rigid ligand by theta about the metal-donor axis z
leaves the total buried volume V unchanged (apart from grid error), while
quadrant k holds V_k(theta) = integral of f(phi) over the quadrant's azimuth
window shifted by -theta.  f(phi) is the buried volume per radian of azimuth.
The quadrants are constant only if f has period 90 degrees.
Metal: origin.  Donor: on +z.  R: radius of the metal-centred sphere.
h: spacing of the Cartesian grid.  Lengths in angstrom (A), volumes in A^3.
Two roads: counting grid points for the rotated ligand, and integrating
analytic ray segments for the unrotated ligand.
"""
import numpy as np

R = 3.5
SPHERE = 4 * np.pi * R**3 / 3
BONDI = {"H": 1.20, "C": 1.70, "P": 1.80}
SCALE = 1.17
MP, PC_ME, PC_PH, PC_TBU = 2.28, 1.84, 1.84, 1.88
MPC_ANGLE = 115.0


def place(a, b, c, bond, angle, dihedral):
    """Atom d bonded to c with angle b-c-d and dihedral a-b-c-d (degrees)."""
    t, p = np.radians([angle, dihedral])
    axis = (c - b) / np.linalg.norm(c - b)
    normal = np.cross(b - a, axis)
    normal /= np.linalg.norm(normal)
    side = np.cross(normal, axis)
    return c + bond * (-np.cos(t) * axis + np.sin(t) * np.cos(p) * side
                       + np.sin(t) * np.sin(p) * normal)


def build(torsion, mp=MP):
    """Elements, group labels and coordinates of the idealized phosphine."""
    metal, phos = np.zeros(3), np.array([0.0, 0.0, mp])
    atoms = [("P", "P", phos)]

    def attached(bond, azimuth):
        t, p = np.radians([MPC_ANGLE, azimuth])
        return phos + bond * np.array([np.sin(t) * np.cos(p),
                                       np.sin(t) * np.sin(p), -np.cos(t)])

    methyl = attached(PC_ME, 0)
    atoms.append(("C", "Me", methyl))
    for d in (60, 180, 300):
        atoms.append(("H", "Me", place(metal, phos, methyl, 1.09, 109.5, d)))
    ipso = attached(PC_PH, 120)
    u = (ipso - phos) / np.linalg.norm(ipso - phos)
    w = place(metal, phos, ipso, 1.0, 90.0, torsion) - ipso
    centre = ipso + 1.39 * u
    for k in range(6):
        a = k * np.pi / 3
        outward = -np.cos(a) * u + np.sin(a) * w
        atoms.append(("C", "Ph", centre + 1.39 * outward))
        if k:
            atoms.append(("H", "Ph", centre + (1.39 + 1.08) * outward))
    quaternary = attached(PC_TBU, 240)
    atoms.append(("C", "tBu", quaternary))
    for d in (60, 180, 300):
        c = place(metal, phos, quaternary, 1.53, 109.5, d)
        atoms.append(("C", "tBu", c))
        for e in (60, 180, 300):
            atoms.append(("H", "tBu", place(phos, quaternary, c, 1.09, 109.5, e)))
    return ([a[0] for a in atoms], [a[1] for a in atoms],
            np.array([a[2] for a in atoms]))


def closest_hh(torsion, ring_only):
    """Smallest H-H distance between different substituents."""
    el, group, xyz = build(torsion)
    hs = [i for i, e in enumerate(el) if e == "H"]
    return min(np.linalg.norm(xyz[i] - xyz[j]) for i in hs for j in hs
               if i < j and group[i] != group[j]
               and (not ring_only or "Ph" in (group[i], group[j])))


def spheres(torsion, mp=MP, scale=SCALE, hydrogens=False):
    el, _, xyz = build(torsion, mp)
    keep = [i for i, e in enumerate(el) if hydrogens or e != "H"]
    return xyz[keep], np.array([scale * BONDI[el[i]] for i in keep])


def rotate(xyz, degrees, axis_x=0.0):
    """Turn about the line x = axis_x, y = 0 parallel to z."""
    c, s = np.cos(np.radians(degrees)), np.sin(np.radians(degrees))
    x, y = xyz[:, 0] - axis_x, xyz[:, 1]
    return np.column_stack([c * x - s * y + axis_x, s * x + c * y, xyz[:, 2]])


class Grid:
    """Cell centres inside the metal sphere, labelled by quadrant."""
    def __init__(self, h):
        n = int(np.ceil(R / h))
        g = (np.arange(-n, n) + 0.5) * h
        x, y, z = np.meshgrid(g, g, g, indexing="ij")
        inside = (x * x + y * y) + z * z <= R * R
        self.x, self.y, self.z = x[inside], y[inside], z[inside]
        self.quadrant = np.where(self.y > 0, np.where(self.x > 0, 0, 1),
                                 np.where(self.x < 0, 2, 3))
        self.size = np.bincount(self.quadrant, minlength=4)

    def counts(self, xyz, radii):
        buried = np.zeros(self.x.size, bool)
        for c, r in zip(xyz, radii):
            if np.linalg.norm(c) < R + r:
                buried |= ((self.x - c[0])**2 + (self.y - c[1])**2
                           + (self.z - c[2])**2) <= r * r
        return np.bincount(self.quadrant[buried], minlength=4)

    def percent(self, xyz, radii):
        return 100 * self.counts(xyz, radii) / self.size


def azimuthal_density(phis, xyz, radii, n_cos=400):
    """f(phi) from merged ray segments, in A^3 per radian."""
    u, weight = np.polynomial.legendre.leggauss(n_cos)
    s = np.sqrt(1 - u * u)
    result = []
    for first in range(0, len(phis), 60):
        p = phis[first:first + 60]
        rays = np.stack([np.outer(np.cos(p), s), np.outer(np.sin(p), s),
                         np.outer(np.ones(len(p)), u)], axis=-1)
        along = rays @ xyz.T
        half = np.sqrt(np.maximum(radii**2 - (xyz**2).sum(1) + along**2, 0))
        start, end = np.clip(along - half, 0, R), np.clip(along + half, 0, R)
        order = np.argsort(start, axis=-1)
        start = np.take_along_axis(start, order, -1)
        end = np.take_along_axis(end, order, -1)
        covered = np.zeros_like(end)
        covered[..., 1:] = np.maximum.accumulate(end, axis=-1)[..., :-1]
        gain = np.maximum(end**3 - np.maximum(start, covered)**3, 0)
        result.append((gain.sum(-1) / 3) @ weight)
    return np.concatenate(result)


def midpoints(n):
    return (np.arange(n) + 0.5) * 2 * np.pi / n


def window_percent(f, degrees=0.0):
    """Quadrant percentages predicted by shifting the azimuth window."""
    n = len(f)
    turned = np.roll(f, int(round(degrees * n / 360)))
    return 100 * turned.reshape(4, n // 4).sum(1) * (2 * np.pi / n) / (SPHERE / 4)


def row(values):
    return " ".join(f"{v:6.2f}" for v in values)


# Geometry of the example
torsion = max(range(0, 180, 5), key=lambda t: closest_hh(t, True))
contact = closest_hh(torsion, False)
assert contact > 1.7
xyz, radii = spheres(torsion)
print(f"sphere radius {R} A, sphere volume {SPHERE:.2f} A^3, radius scale {SCALE}")
print(f"scaled radii: P {SCALE*BONDI['P']:.3f} A, C {SCALE*BONDI['C']:.3f} A")
print(f"M-P {MP} A; P-C: Me {PC_ME}, Ph {PC_PH}, tBu {PC_TBU} A")
print(f"M-P-C angle {MPC_ANGLE} deg; azimuths Me 0, Ph 120, tBu 240 deg")
print(f"phenyl torsion {torsion} deg, closest H-H between groups {contact:.2f} A")
print(f"atoms counted (no H): {len(radii)}")

# One atom: both roads against the closed lens volume
grids = {h: Grid(h) for h in (0.2, 0.1, 0.05)}
fine = grids[0.05]
r, d = radii[0], MP
lens = np.pi * (R + r - d)**2 * (d*d + 2*d*(R + r) - 3*(R - r)**2) / (12 * d)
lens_ray = 2 * np.pi * azimuthal_density(midpoints(4), xyz[:1], radii[:1]).mean()
lens_grid = fine.counts(xyz[:1], radii[:1]).sum() * 0.05**3
assert abs(lens_ray - lens) < 0.01 and abs(lens_grid - lens) < 0.1
print(f"P atom alone: lens {lens:.3f}, rays {lens_ray:.3f}, grid {lens_grid:.3f} A^3")

# Ray reference and its convergence
f = azimuthal_density(midpoints(720), xyz, radii)
coarse_f = azimuthal_density(midpoints(360), xyz, radii, 200)
volume = 2 * np.pi * f.mean()
total_ref = 100 * volume / SPHERE
shift = 2 * np.pi * coarse_f.mean() - volume
quad_shift = np.abs(window_percent(coarse_f) - window_percent(f)).max()
assert abs(shift) < 0.02 and quad_shift < 0.02
print(f"ray reference: V = {volume:.3f} A^3 = {total_ref:.3f} % of sphere")
print(f"half the azimuths, half the rays at each: V shifts {shift:.5f} A^3, quadrants <= {quad_shift:.5f} points")

# Rotation on three grids
angles = np.arange(0, 90, 5)
table, scatter = {}, {}
print("total over 18 angles, 0 to 85 deg (percent; deviations in points):")
for h, grid in grids.items():
    table[h] = np.array([grid.percent(rotate(xyz, a), radii) for a in angles])
    # the four quadrants hold equal numbers of grid points
    assert len(set(grid.size)) == 1
    totals = table[h].mean(1)
    scatter[h] = totals.std()
    print(f"  h {h:4.2f} A: points {grid.size.sum():8d}, mean {totals.mean():.3f},"
          f" rms {scatter[h]:.4f}, range {np.ptp(totals):.4f},"
          f" max error {np.abs(totals - total_ref).max():.4f}")
assert scatter[0.05] < scatter[0.2] / 4
assert np.abs(table[0.05].mean(1) - total_ref).max() < 0.05

predicted = np.array([window_percent(f, a) for a in angles])
window_error = np.abs(table[0.05] - predicted).max()
assert window_error < 0.1
print(f"largest quadrant difference, grid h 0.05 A vs window: {window_error:.4f} points")

print("theta/deg   Q1     Q2     Q3     Q4   total  (percent, h 0.05 A)")
for a in (0, 30, 60, 90):
    q = fine.percent(rotate(xyz, a), radii)
    print(f"  {a:3d}    {row(q)} {q.mean():6.2f}")
q_volumes = window_percent(f) * SPHERE / 400
print(f"ray quadrant volumes at 0 deg: {row(q_volumes)} A^3")

# A quarter turn maps the grid onto itself
before = fine.counts(rotate(xyz, 20), radii)
after = fine.counts(rotate(xyz, 110), radii)
assert np.array_equal(after, np.roll(before, 1))
print(f"counts at  20 deg: {before.tolist()}")
print(f"counts at 110 deg: {after.tolist()}")

swing = table[0.05].max() - table[0.05].min()
assert swing > 20 * np.ptp(table[0.05].mean(1))
print(f"one quadrant over a full turn: {table[0.05].min():.2f} to"
      f" {table[0.05].max():.2f} %, swing {swing:.2f} points")

# Rate of change from the densities at the two edges of quadrant 1
edge = azimuthal_density(np.radians(np.arange(360.0)), xyz, radii)
turns = np.arange(360)
rates = edge[(-turns) % 360] - edge[(90 - turns) % 360]
steepest = int(np.argmax(np.abs(rates)))
pair = [fine.counts(rotate(xyz, steepest + s), radii)[0] * 0.05**3 for s in (-3, 3)]
rate_grid = (pair[1] - pair[0]) / np.radians(6)
assert abs(rate_grid - rates[steepest]) < 0.4 < abs(rates[steepest])
print(f"steepest Q1 change near {steepest} deg: edges {rates[steepest]:.3f},"
      f" grid difference {rate_grid:.3f} A^3/rad")
print(f"  edge densities there: {edge[(-steepest) % 360]:.3f} and"
      f" {edge[(90 - steepest) % 360]:.3f} A^3/rad")

# Harmonics of Q1 over a full turn; later quarter turns follow by permutation
full_turn = np.concatenate([table[0.05][:, (-j) % 4] for j in range(4)])
full_turn = full_turn * SPHERE / 400
theta = np.radians(np.arange(0, 360, 5))
print("harmonic m: density amplitude (A^3/rad), Q1 predicted, Q1 grid (A^3)")
for m in range(1, 7):
    c_m = 2 * abs(np.mean(f * np.exp(-1j * m * midpoints(720))))
    formula = 2 / m * abs(np.sin(m * np.pi / 4)) * c_m
    counted = 2 * abs(np.mean(full_turn * np.exp(-1j * m * theta)))
    assert abs(formula - counted) < 0.03
    print(f"  {m}: {c_m:.4f} {formula:.4f} {counted:.4f}")

# Limits of the claim: special body without symmetry about z (its only twofold
# axis is perpendicular to z), threefold body, displaced axis
medium = grids[0.1]
special = np.array([[1.5, 0, 0.5], [0, 1.5, 1.0], [-1.5, 0, 1.5], [0, -1.5, 2.0]])
q_special = np.array([medium.percent(rotate(special, a), np.full(4, 0.8))
                      for a in angles])
assert np.ptp(q_special) < 0.15
print(f"four spheres at unequal heights: mean {q_special.mean():.3f} %,"
      f" quadrant swing {np.ptp(q_special):.3f} points (h 0.1 A)")
carbon = xyz[1]
threefold = np.vstack([xyz[:1]] + [rotate(carbon[None, :], a) for a in (0, 120, 240)])
r3 = np.array([radii[0]] + [radii[1]] * 3)
q_three = np.array([medium.percent(rotate(threefold, a), r3) for a in angles])
assert np.ptp(q_three) > 0.3
print(f"threefold PC3 skeleton: mean {q_three.mean():.2f} %,"
      f" quadrant swing {np.ptp(q_three):.2f} points (h 0.1 A)")
off_axis = [medium.percent(rotate(xyz, a, 0.5), radii).mean()
            for a in range(0, 360, 30)]
assert np.ptp(off_axis) > 5 * np.ptp(table[0.1].mean(1))
print(f"axis displaced 0.5 A from metal along +x: total ranges {np.ptp(off_axis):.2f} points")

# Size of neglected effects and of conventions
base = window_percent(coarse_f)
variants = {
    "hydrogens included": spheres(torsion, hydrogens=True),
    "phenyl torsion +30 deg (H atoms clash)": spheres(torsion + 30),
    "M-P longer by 0.10 A": spheres(torsion, mp=MP + 0.10),
    "unscaled Bondi radii": spheres(torsion, scale=1.0),
}
print("change of total, and largest quadrant change at 0 deg (points):")
for name, (c, rad) in variants.items():
    q = window_percent(azimuthal_density(midpoints(360), c, rad, 200))
    print(f"  {name}: {q.mean() - base.mean():+.2f}, {np.abs(q - base).max():.2f}")
swings = np.arange(-60, 61)
weights = np.exp(-0.5 * (swings / 15.0)**2)
weights /= weights.sum()
q = sum(w * window_percent(coarse_f, s) for w, s in zip(weights, swings))
assert abs(q.mean() - base.mean()) < 1e-9
print(f"  libration, rms 15 deg: {abs(q.mean() - base.mean()):.2f},"
      f" {np.abs(q - base).max():.2f}")

print("done: every assertion held")
```

Running it gives:

```
sphere radius 3.5 A, sphere volume 179.59 A^3, radius scale 1.17
scaled radii: P 2.106 A, C 1.989 A
M-P 2.28 A; P-C: Me 1.84, Ph 1.84, tBu 1.88 A
M-P-C angle 115.0 deg; azimuths Me 0, Ph 120, tBu 240 deg
phenyl torsion 50 deg, closest H-H between groups 2.00 A
atoms counted (no H): 12
P atom alone: lens 31.669, rays 31.671, grid 31.670 A^3
ray reference: V = 50.324 A^3 = 28.021 % of sphere
half the azimuths, half the rays at each: V shifts -0.00021 A^3, quadrants <= 0.00798 points
total over 18 angles, 0 to 85 deg (percent; deviations in points):
  h 0.20 A: points    22400, mean 28.078, rms 0.0258, range 0.0848, max error 0.0861
  h 0.10 A: points   179944, mean 27.980, rms 0.0040, range 0.0156, max error 0.0473
  h 0.05 A: points  1436528, mean 28.019, rms 0.0016, range 0.0061, max error 0.0059
largest quadrant difference, grid h 0.05 A vs window: 0.0143 points
theta/deg   Q1     Q2     Q3     Q4   total  (percent, h 0.05 A)
    0     22.16  30.26  33.16  26.50  28.02
   30     23.96  27.32  31.63  29.16  28.02
   60     24.42  22.56  31.92  33.16  28.02
   90     26.50  22.16  30.26  33.16  28.02
ray quadrant volumes at 0 deg:   9.95  13.59  14.89  11.90 A^3
counts at  20 deg: [83657, 103982, 112870, 101984]
counts at 110 deg: [101984, 83657, 103982, 112870]
one quadrant over a full turn: 21.86 to 33.99 %, swing 12.13 points
steepest Q1 change near 303 deg: edges -4.826, grid difference -4.789 A^3/rad
  edge densities there: 5.161 and 9.988 A^3/rad
harmonic m: density amplitude (A^3/rad), Q1 predicted, Q1 grid (A^3)
  1: 1.6967 2.3996 2.4011
  2: 0.1927 0.1927 0.1929
  3: 1.0999 0.5185 0.5188
  4: 0.3866 0.0000 0.0002
  5: 0.6686 0.1891 0.1894
  6: 0.4177 0.1392 0.1399
four spheres at unequal heights: mean 4.774 %, quadrant swing 0.089 points (h 0.1 A)
threefold PC3 skeleton: mean 23.03 %, quadrant swing 2.63 points (h 0.1 A)
axis displaced 0.5 A from metal along +x: total ranges 4.52 points
change of total, and largest quadrant change at 0 deg (points):
  hydrogens included: +2.46, 5.15
  phenyl torsion +30 deg (H atoms clash): -0.71, 3.68
  M-P longer by 0.10 A: -1.68, 1.96
  unscaled Bondi radii: -6.37, 6.74
  libration, rms 15 deg: 0.00, 0.28
done: every assertion held
```
